# Can a truncated density matrix be made exactly idempotent?: test program

```python
"""
Result under test: on an infinite chain with one orthonormal orbital per cell,
a translation-invariant density matrix P[m,n] = p[m-n] of finite range R is
idempotent only if P = 0 or P = 1.  Consequences for density-matrix
minimization are tested as well.
Symbols: p[r] matrix element at distance r (sites); p(k) eigenvalue of P;
R cutoff range; N sites in a ring; t hopping strength (energy unit);
F = 3P^2 - 2P^3 purified matrix; omega = Tr(F H)/N energy per site and spin.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import circulant
from scipy.optimize import minimize
from scipy.special import polygamma

t = 1.0
N = 62
ranges = [1, 3, 5, 9, 15]
k_fine = np.linspace(-np.pi, np.pi, 20000, endpoint=False)


def ring_matrix(p):
    """Real symmetric circulant matrix from p[0..R]."""
    column = np.zeros(N)
    column[0] = p[0]
    for r in range(1, len(p)):
        column[r] = column[N - r] = p[r]
    return circulant(column)


def eigenvalue_curve(p):
    """Eigenvalues p(k) of the infinite-chain matrix."""
    r = np.arange(1, len(p))
    return p[0] + 2 * np.cos(np.outer(k_fine, r)) @ np.asarray(p[1:])


def filled_band_elements(filling, R):
    """Exact projector elements by integration over the occupied k."""
    kf = np.pi * filling
    return np.array([quad(lambda k: np.cos(k * r), -kf, kf)[0] / (2 * np.pi)
                     for r in range(R + 1)])


# --- Algebraic test: all translation-invariant range-2 idempotents,
# no Hermiticity assumed
symbols = sp.symbols("pm2 pm1 p0 p1 p2")
z = sp.symbols("z")
poly = sum(c * z**j for j, c in enumerate(symbols))
conditions = sp.Poly(sp.expand(poly**2 - z**2 * poly), z).coeffs()
basis = sp.groebner(conditions, *symbols, order="grevlex")
for index, c in enumerate(symbols):
    if index != 2:
        assert basis.contains(c)
assert basis.contains(symbols[2]**2 - symbols[2])
assert not basis.contains(symbols[2]) and not basis.contains(symbols[2] - 1)

# --- Rings: enumerate every translation-invariant Hermitian projector
print("Smallest range of a nontrivial translation-invariant projector on a ring (sites):")
for sites in range(4, 14):
    codes = np.arange(1, 2**sites - 1)
    occupations = (codes[:, None] >> np.arange(sites)) & 1
    elements = np.abs(np.fft.ifft(occupations, axis=1))
    distance = np.minimum(np.arange(sites), sites - np.arange(sites))
    reach = np.max(np.where(elements > 1e-10, distance, 0), axis=1)
    smallest = int(reach.min())
    assert 4 * smallest >= sites
    if sites in (4, 8, 12):
        assert 4 * smallest == sites
    if sites in (4, 8, 12, 13):
        print(f"  N = {sites:2d}: smallest range = {smallest}")

# --- Cutting the exact half-filled projector
exact = filled_band_elements(0.5, max(ranges))
for r in range(1, len(exact)):
    assert abs(exact[r] - np.sin(np.pi * r / 2) / (np.pi * r)) < 1e-10
print("Exact half-filled elements p0, p1, p3, p5 (dimensionless):")
print("  " + " ".join(f"{exact[r]:.6f}" for r in (0, 1, 3, 5)))
print("Cut exact projector: R, mean error, 1/(pi^2 (R+1)), worst error")
for R in ranges:
    curve = eigenvalue_curve(exact[:R + 1])
    mean_error = np.mean(curve - curve**2)
    discarded = polygamma(1, (R + 2) / 2) / (2 * np.pi**2)
    estimate = 1 / (np.pi**2 * (R + 1))
    worst = np.max(np.abs(curve**2 - curve))
    assert abs(mean_error - discarded) < 1e-9
    assert abs(estimate / discarded - 1) < 0.2 / R
    assert worst > 0.25 - 1e-4
    print(f"  {R:2d} {mean_error:.6f} {estimate:.6f} {worst:.4f}")

# The floor of 1/4 away from half filling
other = filled_band_elements(0.3, 15)
for R in range(1, 16):
    curve = eigenvalue_curve(other[:R + 1])
    assert curve.min() < 0.5 < curve.max()
    assert np.max(np.abs(curve**2 - curve)) > 0.25 - 1e-4

# --- Density-matrix minimization in real space
H = ring_matrix([0.0, -t])
energy_exact = quad(lambda k: -2 * t * np.cos(k), -np.pi / 2, np.pi / 2)[0]
energy_exact /= 2 * np.pi
assert abs(energy_exact + 2 * t / np.pi) < 1e-12


def omega_and_gradient(p):
    P = ring_matrix(p)
    P2 = P @ P
    omega = np.trace((3 * P2 - 2 * P2 @ P) @ H) / N
    G = 3 * (P @ H + H @ P) - 2 * (P2 @ H + P @ H @ P + H @ P2)
    gradient = 2 * G[0, :len(p)]
    gradient[0] = G[0, 0]
    return omega, gradient


print(f"Exact band energy per site and spin: {energy_exact:.6f} t")
print("Minimized: R, energy (t), excess (t), mean err P, worst err P, mean err F")
start = np.array([0.52, 0.25])
previous_energy = 0.0
minimizers = {}
for R in ranges:
    start = np.concatenate([start, np.zeros(R + 1 - len(start))])
    fit = minimize(omega_and_gradient, start, jac=True, method="BFGS",
                   options={"gtol": 1e-9, "maxiter": 2000})
    p = fit.x
    minimizers[R] = p
    start = p
    curve = eigenvalue_curve(p)
    purified = 3 * curve**2 - 2 * curve**3
    energy_k = np.mean(-2 * t * np.cos(k_fine) * purified)
    assert np.max(np.abs(omega_and_gradient(p)[1])) < 1e-6
    assert abs(energy_k - fit.fun) < 1e-9
    assert curve.min() > -0.5 and curve.max() < 1.5
    assert energy_exact < fit.fun < previous_energy
    assert abs(p[0] - 0.5) < 1e-4
    previous_energy = fit.fun
    mean_P = np.mean(curve - curve**2)
    mean_F = np.mean(purified - purified**2)
    worst = np.max(np.abs(curve**2 - curve))
    assert worst > 0.25 - 1e-4 and mean_F > 1e-5
    print(f"  {R:2d} {fit.fun:.6f} {fit.fun - energy_exact:.6f} "
          f"{mean_P:.6f} {worst:.4f} {mean_F:.6f}")
    if R == 1:
        assert abs(fit.fun + t / np.sqrt(3)) < 1e-8
        assert abs(p[1] - 1 / np.sqrt(12)) < 1e-6
        low, high = curve.min(), curve.max()
print(f"Range-1 minimizer: p0 = {minimizers[1][0]:.6f}, "
      f"p1 = {minimizers[1][1]:.6f}")
print(f"Range-1 eigenvalues run from {low:.4f} to {high:.4f}")

P5 = ring_matrix(minimizers[5])
F5 = 3 * P5 @ P5 - 2 * P5 @ P5 @ P5
assert abs(F5[0, 15]) > 1e-7
assert np.max(np.abs(F5[0, 16:32])) < 1e-12
print(f"R = 5: purified element at distance 15 = {F5[0, 15]:.3e}")

# --- Repeated purification, with and without a cut
# The cut matrix is rebuilt as a circulant in every round, which imposes
# translation symmetry.  If the full matrix is cut and iterated instead,
# rounding errors break the symmetry and the mean error falls far lower.
R = 5
steps = 50
cut = exact[:R + 1].copy()
full = ring_matrix(cut)
for _ in range(steps):
    P = ring_matrix(cut)
    new = (3 * P @ P - 2 * P @ P @ P)[0, :R + 1]
    last_change = np.max(np.abs(new - cut))
    cut = new
    full = 3 * full @ full - 2 * full @ full @ full
    full = (full + full.T) / 2
cut_error = cut[0] - cut[0]**2 - 2 * np.sum(cut[1:]**2)
full_error = np.max(np.abs(np.linalg.eigvalsh(full @ full - full)))
assert cut_error > 1e-3
assert full_error < 1e-10
assert abs(full[0, N // 2]) > 1e-3
print(f"Purify and cut, translation symmetry imposed, R = {R}, {steps} steps: mean error = {cut_error:.6f}")
print(f"  largest element change in last step = {last_change:.1e}")
print(f"Purify without cut, N = {N}: worst error below 1e-10: "
      f"{full_error < 1e-10}")
print(f"  element at distance {N // 2} = {full[0, N // 2]:.6f}")


# --- Two orbitals per cell: the obstruction disappears
def dimerized_projector(t_inside, t_between):
    h = np.zeros((N, N))
    for m in range(N):
        n = (m + 1) % N
        h[m, n] = h[n, m] = -(t_inside if m % 2 == 0 else t_between)
    values, vectors = np.linalg.eigh(h)
    occupied = vectors[:, :N // 2]
    return occupied @ occupied.T, values[N // 2] - values[N // 2 - 1]


site = np.arange(N)
separation = np.abs(site[:, None] - site[None, :])
separation = np.minimum(separation, N - separation)
isolated, _ = dimerized_projector(1.0, 0.0)
assert np.max(np.abs(isolated[separation > 1])) < 1e-12
assert np.max(np.abs(isolated @ isolated - isolated)) < 1e-12
print(f"Isolated dimers: p inside a dimer = {isolated[0, 1]:.4f}, range 1")

gapped, gap = dimerized_projector(1.0, 0.5)
print(f"Dimerized chain, hoppings 1 and 0.5 t: gap on ring = {gap:.4f} t")
print("  R, worst error after cutting its exact projector")
gapped_errors = []
for R in ranges:
    C = np.where(separation <= R, gapped, 0.0)
    error = np.max(np.abs(np.linalg.eigvalsh(C @ C - C)))
    gapped_errors.append(error)
    print(f"  {R:2d} {error:.6f}")
assert gapped_errors[-1] < 0.02 and gapped_errors[-1] < gapped_errors[0]

print("checks complete")
```

Printed output:

```
Smallest range of a nontrivial translation-invariant projector on a ring (sites):
  N =  4: smallest range = 1
  N =  8: smallest range = 2
  N = 12: smallest range = 3
  N = 13: smallest range = 6
Exact half-filled elements p0, p1, p3, p5 (dimensionless):
  0.500000 0.318310 -0.106103 0.063662
Cut exact projector: R, mean error, 1/(pi^2 (R+1)), worst error
   1 0.047358 0.050661 0.2500
   3 0.024842 0.025330 0.2500
   5 0.016736 0.016887 0.2500
   9 0.010099 0.010132 0.2500
  15 0.006324 0.006333 0.2500
Exact band energy per site and spin: -0.636620 t
Minimized: R, energy (t), excess (t), mean err P, worst err P, mean err F
   1 -0.577350 0.059270 0.083333 0.2500 0.078704
   3 -0.617213 0.019406 0.047619 0.2500 0.043121
   5 -0.627175 0.009445 0.033197 0.2500 0.029608
   9 -0.632967 0.003653 0.020633 0.2500 0.018201
  15 -0.635136 0.001484 0.013150 0.2500 0.011541
Range-1 minimizer: p0 = 0.500000, p1 = 0.288675
Range-1 eigenvalues run from -0.0774 to 1.0774
R = 5: purified element at distance 15 = -1.219e-04
Purify and cut, translation symmetry imposed, R = 5, 50 steps: mean error = 0.030690
  largest element change in last step = 3.3e-16
Purify without cut, N = 62: worst error below 1e-10: True
  element at distance 31 = -0.016129
Isolated dimers: p inside a dimer = 0.5000, range 1
Dimerized chain, hoppings 1 and 0.5 t: gap on ring = 1.0102 t
  R, worst error after cutting its exact projector
   1 0.135286
   3 0.060813
   5 0.026905
   9 0.005227
  15 0.000429
checks complete
```
